# Correlated atomic motion: EXAFS σ² and diffraction displacement parameters

**Q.** My refinement gives a displacement parameter $U=\langle u^2\rangle$ for each atom along the bond. The bond length fluctuates because both ends move, and variances add. Why not set the EXAFS $\sigma^2$ to $U_0+U_j$?

**A.** Start from what EXAFS averages. In single scattering, with absorber 0 and scatterer $j$ at instantaneous distance $r$, $\chi(k)\propto \mathrm{Im}\langle w(r)\,e^{2ikr+i\varphi}\rangle$, where $k$ is the photoelectron wave number, $\varphi$ the phase shift, and $w=e^{-2r/\Lambda}/r^2$ with mean free path $\Lambda$. Assume harmonic forces, thermal equilibrium and no static disorder. For now hold $w$ fixed and write $r=R+\Delta$, $\Delta=u_j-u_0$, with $u$ the displacement along the bond. We need $\langle e^{iq\Delta}\rangle$ at $q=2k$.

$\Delta$ is a linear combination of independent normal coordinates, so the average is a product of one-mode factors $\langle e^{is(a+a^\dagger)}\rangle$ with real $s$. Since $[a,a^\dagger]=1$, $e^{is(a+a^\dagger)}=e^{isa^\dagger}e^{isa}e^{-s^2/2}$. Only terms with equal powers of $a^\dagger$ and $a$ survive the thermal trace. With $y=e^{-\hbar\omega/k_BT}$, differentiating the geometric series $p$ times gives
$$\langle a^{\dagger p}a^p\rangle=(1-y)\sum_\nu y^\nu\frac{\nu!}{(\nu-p)!}=p!\,\bar n^p,\qquad \bar n=\frac{y}{1-y}.$$
The factor is therefore $e^{-s^2/2}\sum_p(-s^2\bar n)^p/p!=e^{-s^2(2\bar n+1)/2}$, and $2\bar n+1=\langle(a+a^\dagger)^2\rangle=\coth(\hbar\omega/2k_BT)$. The exponents add up to the variance of $q\Delta$:
$$\langle e^{iq\Delta}\rangle=e^{-q^2\langle\Delta^2\rangle/2}.$$
At $q=2k$ the damping is $e^{-2k^2\sigma^2}$, and expanding the square gives
$$\sigma^2=\langle(u_j-u_0)^2\rangle=U_0+U_j-2C_{0j},\qquad C_{0j}=\langle u_0u_j\rangle .$$
Variances add only if $C_{0j}=0$. In general Cauchy–Schwarz, $|C_{0j}|\le\sqrt{U_0U_j}$, confines $\sigma^2$ between $(\sqrt{U_0}-\sqrt{U_j})^2$ and $(\sqrt{U_0}+\sqrt{U_j})^2$.

**Q.** Diffraction is interference between pairs of atoms too. Doesn't my $U$ already contain the correlation?

**A.** Take $N$ identical point scatterers at $jR+u_j$ and a reciprocal-lattice vector $G$, so that $e^{iGR}=1$. With $\sigma_n^2=2U-2C_n$ for atoms $n$ apart, the same Gaussian average gives
$$I(G)=\sum_{j,l}\langle e^{iG(u_j-u_l)}\rangle=\sum_{|n|<N}(N-|n|)\,e^{-G^2U}e^{G^2C_n}.$$
Write $e^{G^2C_n}=1+(e^{G^2C_n}-1)$ and use $\sum_{|n|<N}(N-|n|)=N^2$. If $C_n$ decays exponentially,
$$\frac{I}{N^2}=e^{-G^2U}+\frac SN+O(N^{-2}),\qquad S=e^{-G^2U}\sum_n\big(e^{G^2C_n}-1\big).$$
The Bragg term, of order $N^2$ in $I$, comes from far pairs and contains $U$ alone; matching it to $e^{-2B\sin^2\theta/\lambda_x^2}$ with $G=4\pi\sin\theta/\lambda_x$ ($\theta$ the Bragg angle, $\lambda_x$ the wavelength) gives $B=8\pi^2U$. Correlation sits in the diffuse term, which is of order $N$ when $C_n$ decays exponentially. In a three-dimensional crystal, where $C$ falls only as the inverse distance, the diffuse term at $G$ grows as $N^{5/3}$, so relative to the Bragg term it vanishes only as $N^{-1/3}$.

**Q.** Then show me that $C$ is large enough to matter.

**A.** Take an infinite chain of masses $m$ with
$$V=\sum_j\Big[\tfrac12K(u_{j+1}-u_j)^2+\tfrac12K_0u_j^2\Big].$$
The on-site spring $K_0$ is a model device that keeps $U$ finite in one dimension. It makes $C_n$ decay exponentially, whereas in a three-dimensional lattice without on-site springs the mode variance grows as $1/q^2$ at long wavelength and the classical $C_n$ falls only as $1/n$; the numbers below, for near pairs as well as far ones, belong to this chain. Plane waves $e^{iqj}$ give $m\omega_q^2=K_0+2K(1-\cos q)$, so stability needs $K_0>0$ and $K_0+4K>0$.

Classically, integrating the Boltzmann weight by parts gives $\langle u_0\,\partial V/\partial u_n\rangle=k_BT\,\delta_{n0}$. Since $\partial V/\partial u_n=(K_0+2K)u_n-K(u_{n+1}+u_{n-1})$,
$$(K_0+2K)C_n-K(C_{n+1}+C_{n-1})=k_BT\,\delta_{n0}.$$
For $n\neq0$ try $C_n=U\lambda^{|n|}$, which requires $K\lambda^2-(K_0+2K)\lambda+K=0$. The discriminant is $\rho^2=(K_0+2K)^2-4K^2=K_0(K_0+4K)>0$. The roots are real and distinct with product 1, and a bounded $C_n$ selects the one with $|\lambda|<1$:
$$\lambda=\frac{K_0+2K-\rho}{2K}=\frac{2K}{K_0+2K+\rho},$$
the second form following on multiplying above and below by $K_0+2K+\rho$. The $n=0$ equation reads $U(K_0+2K-2K\lambda)=k_BT$, and the bracket equals $\rho$ by the first form. Hence
$$U=\frac{k_BT}{\sqrt{K_0(K_0+4K)}},\qquad \sigma_n^2=2U(1-\lambda^n).$$
Your sum $2U$ is reached for $n\to\infty$, or for $K=0$. The $n=0$ equation can also be written $K\sigma_1^2+K_0U=k_BT$, so for $K>0$ the bond spring alone keeps the classical $\sigma_1^2$ below $k_BT/K$, however large $U$ is.

Choose round parameters: $m=60$ u, $R=2.5$ Å, $K=40$ N/m, $K_0=10$ N/m, $T=300$ K, where $k_BT=4.142\times10^{-21}$ J. Then $\rho=\sqrt{10\times170}=41.23$ N/m, $U=4.142\times10^{-21}/41.23\ \mathrm{m^2}=0.01005$ Å$^2$ and $\lambda=80/(90+41.23)=0.6096$. So $\sigma_1^2=0.02009\times(1-0.6096)=0.00784$ Å$^2$, against $2U=0.02009$ Å$^2$. An uncoupled chain with $K=0$, $K_0=41.23$ N/m has the same $\rho$, hence the same classical $U$ and the same classical Bragg factor, but $\sigma_1^2=0.02009$ Å$^2$. No rule can turn $U$ alone into $\sigma^2$. In the coupled chain at $G=3\cdot2\pi/R=7.540$ Å$^{-1}$, $e^{-G^2U}=0.5649$ and $S=1.563$, so $N=2000$ gives $0.5649+1.563/2000=0.5657$, matching the value from direct quadrature of the Boltzmann weight.

**Q.** The highest mode has $\hbar\omega/k_B=315.5$ K. Is a classical result worth anything at 300 K?

**A.** The quantum result can be built from it. Let $\Phi$ be the force-constant matrix and $M$ the diagonal mass matrix. A mass-weighted mode has variance $(\hbar/2\omega)\coth x$ with $x=\hbar\omega/2k_BT$. The pole expansion $\coth x=\sum_{l=-\infty}^\infty x/(x^2+\pi^2l^2)$ turns this into $k_BT\sum_l(\omega^2+\omega_l^2)^{-1}$ with $\omega_l=2\pi lk_BT/\hbar$. The $\omega^2$ are the eigenvalues of $M^{-1/2}\Phi M^{-1/2}$, so summing over modes and undoing the mass weighting gives
$$\langle u_iu_j\rangle=k_BT\sum_l\big[(\Phi+M\omega_l^2)^{-1}\big]_{ij}.$$
The $l=0$ term is the classical covariance. Every other term is the classical chain with $K_0\to K_0+m\omega_l^2$, so $C_n=\sum_lU_l\lambda_l^{|n|}$ exactly.

To leading order at high temperature $U_l\approx k_BT/m\omega_l^2$ for $l\ne0$, and $\sum_{l\ge1}l^{-2}=\pi^2/6$ gives a gain in $U$ of $2k_BT\,(\hbar/2\pi k_BT)^2(\pi^2/6)/m=\hbar^2/12mk_BT=0.000225$ Å$^2$; the full sum gives 0.000222 Å$^2$. At 300 K, $U=0.010268$ Å$^2$ ($B=0.811$ Å$^2$), $C_1=0.006125$ Å$^2$, and $\sigma_1^2=2(0.010268-0.006125)=0.008286$ Å$^2$. The ratio $\sigma_n^2/2U$ is 0.40, 0.64, 0.78, 0.92 and 0.99 for $n=1,2,3,5,10$.

At $k=12$ Å$^{-1}$ the damping is $e^{-288\times0.008286}=0.092$, while your sum gives $e^{-288\times0.020536}=0.0027$, smaller than the true value by a factor 34; at $k=8$ Å$^{-1}$ the values are 0.346 and 0.072, a factor 4.8. These sizes depend on the lattice: an fcc crystal with nearest-neighbour central springs, the same mass and the same classical $U$ gives $\sigma^2/2U=0.60$, 0.83, 0.79, 0.79 for its first four shells at 300 K, not monotonic in distance, and first-shell factors of 10 and 2.8.

Quantum motion weakens the relative correlation. $C_1/U$ is the mean of the $\lambda_l$ with positive weights $U_l$, and for $K>0$ $\lambda$ falls as $K_0$ grows, so $\sigma_1^2/2U$ always exceeds its classical value $1-\lambda=0.39$. It is 0.40 at 300 K and 0.68 at 10 K: in this chain zero-point motion is still correlated.

**Q.** What is the physical picture?

**A.** In plane waves the covariance is $C_n=\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,f(q)\cos nq$ with $f=(\hbar/2m\omega_q)\coth(\hbar\omega_q/2k_BT)$, so $\sigma_n^2=\int\frac{dq}{2\pi}\,2(1-\cos nq)f(q)$. For $K>0$ the long waves are the softest and have the largest $f$, but they carry neighbours together, and $2(1-\cos nq)\approx n^2q^2$ suppresses those with $|q|\ll1/n$. At 300 K the quarter of the modes with $|q|<\pi/4$ supplies 65% of $U$ and 11% of $\sigma_1^2$, but 66% of $\sigma_5^2$.

**Q.** Then my sum is at least an upper bound.

**A.** Under a condition. Let $\Phi$ be positive definite with off-diagonal elements $\le0$, as when all springs in a chain are non-negative, and let nonzero springs connect all atoms. Each $A=\Phi+M\omega_l^2$ has the same properties. Let $s$ be its largest eigenvalue, which is at least as large as any diagonal element, and set $P=1-A/s$. Every element of $P$ is then $\ge0$ and its eigenvalues lie in $[0,1)$, so $A^{-1}=s^{-1}\sum_{p\ge0}P^p$ converges and has no negative term. A path of $p$ springs from 0 to $j$ makes $(P^p)_{0j}>0$. Hence $C_{0j}>0$ and $\sigma^2<U_0+U_j$ for any masses at any temperature. The proof uses scalar displacements; in three dimensions the Cartesian elements of $\Phi$ need not share one sign, and it does not carry over as it stands.

The condition is sufficient, not necessary, but without it the bound can fail. For $K<0$ each $\lambda_l$ is negative, so $C_1<0$ at all $T$: the softest mode is now $q=\pi$, which moves neighbours oppositely. With $K=-10$, $K_0=60$ N/m, classically at 300 K, $\lambda=-0.268$ and $\sigma_1^2=0.0303$ Å$^2$ exceeds $2U=0.0239$ Å$^2$, while $\sigma_2^2=0.0222$ Å$^2$ stays below it because $\lambda^2>0$. The quantum ratio $\sigma_1^2/2U$ at 10 K is 1.14.

**Q.** The spring $K_0$ looks artificial. What happens without it?

**A.** Take a classical ring of $N$ atoms with fixed centre of mass. The stretches $d_j=u_{j+1}-u_j$ have the isotropic weight $e^{-K\sum d_j^2/2k_BT}$ restricted to $\sum_jd_j=0$, so their covariance is $c=k_BT/K$ times the projector on that plane, $\langle d_id_j\rangle=c(\delta_{ij}-1/N)$. As $u_n-u_0$ is a sum of $n$ stretches,
$$\sigma_n^2=c\Big(n-\frac{n^2}{N}\Big)=c\,\frac{n(N-n)}{N}.$$
Since $\sum_nu_n=0$, $\sum_nC_n=0$, and summing $\sigma_n^2=2U-2C_n$ over $n=0,\dots,N-1$ gives $2NU$. With $\sum n=N(N-1)/2$ and $\sum n^2=(N-1)N(2N-1)/6$ one has $\sum n(N-n)=N(N^2-1)/6$, so
$$U=c\,\frac{N^2-1}{12N}.$$
For $N=10$, 100, 1000, $2U=0.0171$, 0.173, 1.73 Å$^2$ while $\sigma_1^2=0.00932$, 0.01025, 0.01034 Å$^2$, approaching $c=0.010355$ Å$^2$. Your sum diverges with the length of the chain and the bond variance does not. That is why the infinite chain needs $K_0$ to have a finite $U$. Here the constraint forces $C_n<0$ for distant pairs; $\Phi$ has a zero mode, so the sign theorem does not apply.

**Q.** You froze $w(r)$ and ignored sideways motion. Could those restore the sum?

**A.** Not at these amplitudes. Let the relative displacement have independent Gaussian components, $x$ along the bond with variance $\sigma^2$ and two perpendicular ones with variance $t^2$ each and squared length $p^2$. Expanding $r=\sqrt{(R+x)^2+p^2}\approx(R+x)+p^2/2(R+x)$ gives $r-R=x+p^2/2R-xp^2/2R^2+\dots$. Here $\langle p^2\rangle=2t^2$; $\mathrm{var}\,p^2=2(3t^4-t^4)=4t^4$; and $x$ is uncorrelated with $p^2$. To order $R^{-2}$,
$$\mathrm{var}\,r=\sigma^2+\frac{4t^4}{4R^2}-\frac{2\langle x^2\rangle\langle p^2\rangle}{2R^2}=\sigma^2+\frac{t^4-2\sigma^2t^2}{R^2}.$$
With the chosen $t^2=0.03$ Å$^2$ and $\sigma^2=\sigma_1^2$ at 300 K the formula gives $6.4\times10^{-5}$ Å$^2$ and quadrature $6.3\times10^{-5}$ Å$^2$, under 1% of $\sigma_1^2$. The two terms, $+1.4\times10^{-4}$ and $-0.8\times10^{-4}$ Å$^2$, partly cancel at this $t^2$, but each alone is below 2% of $\sigma_1^2$. The weight multiplies $e^{-x^2/2\sigma^2}$ by $e^{\ln w}$ with $(\ln w)''=2/R^2$, which changes the inverse variance to $1/\sigma^2-2/R^2$ and the variance by the factor $1+2\sigma^2/R^2$ to leading order: 0.27% of $\sigma_1^2$ here. In this chain the correlation term removes 60% of $2U$.

Anharmonicity would spoil the Gaussian average and add higher cumulants, and static disorder would add its own correlated part, but the expansion of $\langle(u_j-u_0)^2\rangle$ holds for any distribution. The numerical check tests the classical closed form and the damping by transfer-operator quadrature, the quantum average by diagonalizing a pinned pair in a Fock basis, the sum over $l$ and the free ring by diagonalizing rings, and the sign theorem on a chain with random masses and springs.

## Numbers as computed

```
inputs: m = 60 u, R = 2.5 A, K = 40.0 N/m, K0 = 10.0 N/m
kT at 300 K = 4.14195e-21 J; kT/K = 0.010355 A^2
hbar w_min/kB = 76.5 K
hbar w_max/kB = 315.5 K
classical example: K = 40.0, K0 = 10.000 N/m, lambda = 0.60961
  U = 0.010046, 2U = 0.020091, sigma1^2 = 0.007843, sigma2^2 = 0.012625 A^2
classical uncoupled: K = 0.0, K0 = 41.231 N/m, lambda = 0.00000
  U = 0.010046, 2U = 0.020091, sigma1^2 = 0.020091, sigma2^2 = 0.020091 A^2
classical negative: K = -10.0, K0 = 60.000 N/m, lambda = -0.26795
  U = 0.011957, 2U = 0.023914, sigma1^2 = 0.030321, sigma2^2 = 0.022197 A^2
sqrt(K0(K0+4K)) = 41.2311 N/m; decay length -1/ln(lambda) = 2.020 spacings
G = 7.5398 1/A: exp(-G^2 U) = 0.56491, g_1 = 0.80016, diffuse S = 1.56274
  N = 20: I/N^2 = 0.63613
  N = 200: I/N^2 = 0.57266
  N = 2000: I/N^2 = 0.56569
Fock pair, 100 K: U = 0.008314, C = 0.006159 A^2, damping(k=12) = 0.28899
quantum 300 K: U = 0.010268, 2U = 0.020536, B = 0.8107 A^2
  n = 1: C = 0.006125, sigma^2 = 0.008286 A^2, sigma^2/2U = 0.4035
  n = 2: C = 0.003733, sigma^2 = 0.013070 A^2, sigma^2/2U = 0.6364
  n = 3: C = 0.002276, sigma^2 = 0.015985 A^2, sigma^2/2U = 0.7784
  n = 5: C = 0.000846, sigma^2 = 0.018845 A^2, sigma^2/2U = 0.9176
  n = 10: C = 0.000071, sigma^2 = 0.020394 A^2, sigma^2/2U = 0.9931
quantum 10 K: U = 0.002309, 2U = 0.004618, B = 0.1823 A^2
  n = 1: C = 0.000745, sigma^2 = 0.003128 A^2, sigma^2/2U = 0.6774
  n = 2: C = 0.000347, sigma^2 = 0.003923 A^2, sigma^2/2U = 0.8495
  n = 3: C = 0.000178, sigma^2 = 0.004261 A^2, sigma^2/2U = 0.9227
  n = 5: C = 0.000053, sigma^2 = 0.004512 A^2, sigma^2/2U = 0.9771
  n = 10: C = 0.000003, sigma^2 = 0.004611 A^2, sigma^2/2U = 0.9986
U quantum - classical = 0.000222; hbar^2/(12 m kT) = 0.000225 A^2
share of modes |q| < pi/4: U 0.6539, sigma1^2 0.1129
k = 8 1/A: damping true 0.34623, naive 0.07218, ratio 4.80
k = 12 1/A: damping true 0.09195, naive 0.00270, ratio 34.05
random chain 0 K: smallest correlation = 4.848e-05 A^2
random chain 30 K: smallest correlation = 1.054e-04 A^2
random chain 300 K: smallest correlation = 1.051e-03 A^2
negative spring, quantum 10 K: sigma1^2/2U = 1.1352
free ring N = 10, classical: 2U = 0.01709, sigma1^2 = 0.009319 A^2
free ring N = 100, classical: 2U = 0.17256, sigma1^2 = 0.010251 A^2
free ring N = 1000, classical: 2U = 1.72581, sigma1^2 = 0.010345 A^2
free ring T = 0: hbar/sqrt(mK) = 0.005283, sigma1^2(N=inf) = 0.003363 A^2
  U(N=400) = 0.005143, U(N=800) = 0.005726, step = 0.000583 A^2
perpendicular t^2 = 0.03 A^2: var r - sigma1^2 = 6.330e-05, formula 6.445e-05 A^2
weight, mean free path 8.0 A: relative change 0.00269, formula 0.00265
```
